# The Optical Theorem and Particle Conservation in Dilute Impurity Scattering, part 2

Non-interacting electrons scatter elastically from static, identical impurities, placed independently and uniformly at density $n_i$. Do the loss from one momentum state and the gain of others balance when an impurity is too strong for the Born approximation? Results hold to first order in $n_i$.

The occupation of momentum state $k$ for one spin is $f_k$, its band energy is $\varepsilon_k$, and $\int_k$ means $\Omega^{-1}\sum_k$, with $\Omega$ the volume. One impurity has potential operator $V$. With $H_0$ the impurity-free Hamiltonian, $G_0(z)=(z-H_0)^{-1}$ is taken at $z=E+i0$. Then $T=V+VG_0T$, and $M=1+G_0T$ turns a plane wave $|k\rangle$ into the full scattering state. Matrix elements have the volume removed, $\langle k'|T|k\rangle=T_{k'k}/\Omega$, and are on shell, $E=\varepsilon_k$; $T'_{kk}$ is an energy derivative. The self-energy is

$$\Sigma_k(E)=n_iT_{kk}(E+i0)+O(n_i^2),$$

and its real part shifts the level. The rates are

$$W_{k'k}=\frac{2\pi}{\hbar}n_i|T_{k'k}|^2\delta(\varepsilon_k-\varepsilon_{k'}),\qquad
\Gamma_k=-\frac{2n_i}{\hbar}\mathrm{Im}\,T_{kk}.$$

In general,

$$T-T^\dagger=T^\dagger(G_0-G_0^\dagger)T+M^\dagger(V-V^\dagger)M .$$

For Hermitian $V$ this gives the optical theorem,

$$-2\,\mathrm{Im}\,T_{kk}=2\pi\int_{k'}|T_{k'k}|^2\delta(\varepsilon_k-\varepsilon_{k'}).$$

The first optical relation and its companion are, in order, the two equalities

$$\Gamma_k=\int_{k'}W_{k'k}=\int_{k'}W_{kk'}.$$

The collision integral is

$$I_k=\int_{k'}W_{kk'}f_{k'}-\Gamma_kf_k .$$

The square-lattice example, in units of the hopping, has $\varepsilon_k=-2(\cos k_x+\cos k_y)$, $E=-3$, 240 directions of $\mathbf k$, and an impurity on sites $(0,0)$, $(1,0)$ and $(0,1)$ with

$$V=\begin{pmatrix}1.5&0.9e^{0.7i}&0.6e^{-1.1i}\\0.9e^{-0.7i}&-1.0&0.7e^{0.4i}\\0.6e^{1.1i}&0.7e^{-0.4i}&0.8\end{pmatrix}.$$

The closing numerical output also lists a ten-site ring with $\varepsilon_k=-2\cos k$, $z=-1+0.4i$, $k=2\pi/10$ and $p=8\pi/10$. Each site has an impurity of energy $u=1.5$ with probability $c$. There "T" is the one-site amplitude $t=u/(1-ug)$, with $g=\langle j|G_0(z)|j\rangle$ for site $j$. The "vertex" check compares the averaged $|G_{pk}|^2$, with $G$ the full Green function, with its first-order law, proportional to $c|t|^2$.

### Conservation and stationarity

Integrate $I_k$ over all momenta and exchange the labels in the gain term:

$$\begin{aligned}
\int_kI_k&=\int_k\int_{k'}W_{kk'}f_{k'}-\int_k\Gamma_kf_k\\
&=\int_kf_k\left(\int_{k'}W_{k'k}-\Gamma_k\right)=0.
\end{aligned}$$

The first optical relation makes the bracket vanish for each $k$, so the result holds for any $f$, however far from equilibrium.

The companion relation has another role. If $f_k=F(\varepsilon_k)$, elasticity lets $F$ leave the integral:

$$I_k=F(\varepsilon_k)\left(\int_{k'}W_{kk'}-\Gamma_k\right)=0.$$

Any function of energy alone is therefore stationary under these collisions. They randomize direction but cannot select a temperature.

When $f$ varies slowly in space and a force $\mathbf F$ acts,

$$\partial_tf+\mathbf v\cdot\nabla f+\frac{\mathbf F}{\hbar}\cdot\nabla_kf=I .$$

Here $\mathbf v=\nabla_k\varepsilon_k/\hbar$, and $\mathbf F$ is independent of $\mathbf k$. The collision is treated as local, which requires $f$ to change little over a wavelength or the range of the impurity. Integration over momentum removes the force term, either because $f$ vanishes at large momentum or because the Brillouin zone is periodic. With $I$ also gone, the particle density $n$ and particle current $\mathbf j$ obey $\partial_tn+\nabla\cdot\mathbf j=0$.

For the square-lattice impurity, take $f=0.5+0.3\cos(\theta-0.4)+0.15\sin2\theta$ on the constant-energy line, with $\theta$ the polar angle of $\mathbf k$. The net change in particle number is $1.0\times10^{-8}$ of the loss term.

### How the balance can be broken

The Born approximation conserves particles when its two parts are of the same order. Since $V_{kk}$ is real, the second-order self-energy supplies

$$-2\,\mathrm{Im}(VG_0V)_{kk}=2\pi\int_{k'}|V_{k'k}|^2\delta(\varepsilon_k-\varepsilon_{k'}).$$

On the square lattice this holds to $1.2\times10^{-8}$ of the mean rate. Combining the Born gain with the full $\Gamma_k$ is different. For the same $f$, the gain then exceeds the loss by 156% of the loss.

Squaring a truncated amplitude also fails. With $T^{(2)}=V+VG_0V$, the imaginary diagonal part is of second order in $V$, but $|T^{(2)}|^2$ also contains third- and fourth-order terms. Nothing in $\mathrm{Im}\,T^{(2)}_{kk}$ balances them. The largest mismatch on the lattice is 78% of the mean second-order decay rate.

Finally, let the impurity absorb electrons, $V=A-iB$, with $A$ and $B$ Hermitian and $B$ non-negative. Then $V-V^\dagger=-2iB$, and the term $M^\dagger(V-V^\dagger)M$ no longer vanishes. With $|\psi_k\rangle=\sqrt\Omega\,M|k\rangle$,

$$-2\,\mathrm{Im}\,T_{kk}=2\pi\int_{k'}|T_{k'k}|^2\delta(\varepsilon_k-\varepsilon_{k'})+2\langle\psi_k|B|\psi_k\rangle .$$

The excess is the absorbed flux. Adding $-0.2i$ to the energy of site $(0,0)$ makes the mean excess 3.4% of the mean decay rate. In a test over all 240 directions, it agreed with $2(0.2)|\psi_k(0,0)|^2$ to within $10^{-6}$ of the mean rate without absorption.

### Central potentials

For an isotropic mass $m$, the free Green function at distance $R$ is $-(m/2\pi\hbar^2)e^{ikR}/R$. The outgoing wave $G_0T|k\rangle$ therefore has scattering amplitude

$$\mathcal F(\theta)=-\frac{m}{2\pi\hbar^2}T_{k'k},$$

where $\theta$ is now the angle between $\mathbf k'$ and $\mathbf k$. The delta function contributes $\int k'^2dk'\,\delta(\varepsilon_k-\varepsilon_{k'})=mk/\hbar^2$. With $d\omega$ an element of solid angle,

$$\begin{aligned}
2\pi\int_{k'}|T_{k'k}|^2\delta(\varepsilon_k-\varepsilon_{k'})
&=\frac{mk}{4\pi^2\hbar^2}\int d\omega\,|T_{k'k}|^2\\
&=\frac{\hbar^2k}{m}\int d\omega\,|\mathcal F|^2=\frac{\hbar^2k}{m}\sigma .
\end{aligned}$$

The left side of the optical theorem is $(4\pi\hbar^2/m)\,\mathrm{Im}\,\mathcal F(0)$. Hence

$$\mathrm{Im}\,\mathcal F(0)=\frac{k\sigma}{4\pi},\qquad \Gamma=n_iv\sigma,\qquad v=\frac{\hbar k}{m}.$$

With phase shifts $\delta_l$ and Legendre polynomials $P_l$,

$$\mathcal F=\frac1k\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta),\qquad
\sigma=\frac{4\pi}{k^2}\sum_l(2l+1)\sin^2\delta_l .$$

A current decays more slowly than a plane wave if small deflections dominate. For $f_k$ proportional to the cosine of the angle from a fixed axis, averaging $f_{k'}$ over the azimuth of $\mathbf k'$ around $\mathbf k$ leaves $f_k\cos\theta$. The gain is therefore $\Gamma f_k$ multiplied by the average of $\cos\theta$, weighted by $|\mathcal F|^2$. Its decay rate is $1/\tau=n_iv\sigma_{\rm tr}$, with $\sigma_{\rm tr}=\int d\omega(1-\cos\theta)|\mathcal F|^2$. The factor $\cos\theta$ couples neighbouring $l$ through

$$\int_{-1}^{1}xP_lP_{l+1}\,dx=\frac{2(l+1)}{(2l+1)(2l+3)}.$$

Write $s_l=\sin\delta_l$ and $\Delta_l=\delta_l-\delta_{l+1}$. Since $\sum_l(2l+1)s_l^2=\sum_l(l+1)(s_l^2+s_{l+1}^2)$,

$$\begin{aligned}
\sigma_{\rm tr}&=\frac{4\pi}{k^2}\sum_l(l+1)\left[s_l^2+s_{l+1}^2-2s_ls_{l+1}\cos\Delta_l\right]\\
&=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2\Delta_l .
\end{aligned}$$

### Donors in indium oxide

Degenerate n-type In$_2$O$_3$ is a conductor in which charged donors scatter the electrons they supply. Rough typical inputs are $m=0.25m_e$, relative permittivity $\epsilon_r=9$ and carrier density $n=10^{20}$ cm$^{-3}$, or 0.1 nm$^{-3}$. The band is treated as parabolic. The real conduction band is not parabolic at this filling, so $m$ stands for the mass at the Fermi level, and the true Fermi energy above the band edge is larger than the value below. For illustration, an edge mass of $0.18m_e$ with a non-parabolicity of 0.5 eV$^{-1}$ gives nearly the same mass at $k_F$ but 0.37 eV. Each donor is taken to be singly charged, so $n_i=n$. Then

$$k_F=(3\pi^2\times0.1)^{1/3}=1.436\ \mathrm{nm^{-1}},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=0.314\ \mathrm{eV}.$$

The effective Bohr radius is $a=4\pi\epsilon_0\epsilon_r\hbar^2/(me^2)=1.905$ nm. Thomas–Fermi screening has $\kappa^2=(e^2/\epsilon_0\epsilon_r)\,dn/dE_F$. With $dn/dE_F=mk_F/(\pi^2\hbar^2)$,

$$\kappa^2=\frac{4k_F}{\pi a},\qquad \kappa^{-1}=1.02\ \mathrm{nm}.$$

The donor potential is $-e^2e^{-\kappa r}/(4\pi\epsilon_0\epsilon_rr)$. Its first four phase shifts at $E_F$ are 0.460, 0.153, 0.061 and 0.027 rad. The full sum gives $\sigma=1.784$ nm$^2$. Using $\hbar v=2E_F/k_F$,

$$\hbar\Gamma=0.1\times\frac{2(0.3142)}{1.436}\times1.784\ \mathrm{eV}=78.1\ \mathrm{meV}.$$

This is the scattering-out rate found from radial wave functions. The imaginary forward amplitude from a separate momentum-space solution gives 78.09 meV as well. The common rate is $\Gamma=119$ ps$^{-1}$.

The Born out-rate is 68.6 meV. Used as the gain beside the full self-energy, it would fall short of the loss by 12%. Electrons at the Fermi energy would disappear at $0.1215\times118.6=14.4$ ps$^{-1}$.

The transport cross section is 0.689 nm$^2$. Since $\tau=m/(n_i\hbar k_F\sigma_{\rm tr})$, the zero-temperature mobility is

$$\mu=\frac{e\tau}{m}=\frac{e}{\hbar n_ik_F\sigma_{\rm tr}}=154\ \mathrm{cm^2/Vs}.$$

Halving the radial step changes it by $5\times10^{-7}$ cm$^2$/Vs, and stopping at $l=12$ instead of 20 changes it by $7\times10^{-6}$ cm$^2$/Vs. The Born mobility is 190 cm$^2$/Vs, 24% higher. Reversing the sign of the donor potential, with density and screening held fixed, gives 252 cm$^2$/Vs. The Born rate depends on $|V|^2$ and cannot make this distinction.

The dilute expansion is only moderately secure here. The product of $k_F$ and the mean free path is 8.0, $\hbar\Gamma/E_F=0.25$, and $n_i\kappa^{-3}=0.11$. Spheres with a radius of one screening length would have a total volume of $4\pi n_i\kappa^{-3}/3$, or 45% of the crystal. An electron crosses one screening length in $0.18/\Gamma$, so a collision is only moderately short compared with the time between collisions. Corrections of second order in density have not been calculated in full. One of them comes from the energy dependence of $T_{kk}$: here $|n_iT'_{kk}|=0.10$, and with the uniform first-order level shift removed, this term alone would raise $\hbar\Gamma$ by about 10%. The level shift beyond first order in $V$ is $-2.5$ meV, a small remainder because higher orders largely cancel the second-order term of $-11.7$ meV; the first-order shift $n_iV_{kk}$ is the same for all momenta.

Screening can be checked by counting states. In a large sphere, a phase shift $\delta_l$ adds $\delta_l/\pi$ states below $E_F$ for each angular and spin state. Neutralizing one donor therefore requires $(2/\pi)\sum_l(2l+1)\delta_l=1$. The model gives 1.06. Shortening the screening length to 0.99 nm restores the sum to 1 and raises $\mu$ to 158 cm$^2$/Vs. This count tests the total screening charge, not the shape of the potential. Thomas–Fermi screening is too strong for momentum transfers near $2k_F$. Replacing it by the static Lindhard function lowers $\mu$ from 154 to 142 cm$^2$/Vs. Separately, thermal smearing at 300 K, with the original screening held fixed, gives 159 cm$^2$/Vs.

Doped indium oxide films often have carrier densities of about $10^{20}$ to $10^{21}$ cm$^{-3}$, so this example lies at the low end, and room-temperature mobilities of a few tens of cm$^2$/Vs are common. The calculated 154 cm$^2$/Vs includes donor scattering alone. With a rough lattice-limited mobility of 200 cm$^2$/Vs, adding the rates gives 87 cm$^2$/Vs. The mass matters comparably: at fixed density, with screening recalculated, 0.20 and 0.30 $m_e$ give 222 and 114 cm$^2$/Vs from donors alone. The donor charge matters too: half as many doubly charged donors, as oxygen vacancies can be, would give 73 cm$^2$/Vs at the same carrier density and screening. Linear screening is less secure for this stronger centre: the potential binds an s state by about 6 meV, and the state count is 2.2 instead of 2. Shortening the screening length to restore 2 gives 76 cm$^2$/Vs. Grain boundaries, correlated donor positions and the short-range core of the donor potential are left out and have not been sized. These affect the predicted mobility, but elastic scattering by a Hermitian potential still conserves electrons. Further digits and convergence figures for most of these results are in the numerical output below.

## Numbers as computed

```
Ring: all impurity configurations averaged exactly
 |Sigma/c - T|/|T|, c=1e-3, 1e-4: 8.81e-04, 8.83e-05
 vertex error vs |T|^2, same c: 3.32e-03, 3.32e-04
 second-order Born error in Sigma/c: 0.593
Square lattice, energy -3 hopping, three-site impurity
 mean Gamma/n_i: 3.4412 hopping x cell
 optical theorem error, k->k' form: 1.4e-08
 optical theorem error, k'->k form: 1.4e-08
 max |W(k'k)-W(kk')|/max W: 0.596
 particle leak / loss term, exact T: 1.0e-08
 same, Born gain with exact Gamma: +1.557
 |V|^2 against second-order Im T, error: 1.2e-08
 squared truncated T, max mismatch: 0.784
 absorber: mean excess/mean Gamma: 0.034
In2O3, rough inputs; donor density = carrier density
 mass 0.25 m_e, permittivity 9.0, density 1.0e+20 cm^-3
 k_F: 1.4360 1/nm
 E_F: 0.3142 eV
 effective Bohr radius: 1.9050 nm
 screening length: 1.0208 nm
 delta_0..delta_3: 0.4604, 0.1531, 0.0614, 0.0267 rad
 T_l, two methods, max difference: 8.4e-06 nm
 total cross section: 1.7842 nm^2; Born 1.5674 nm^2
 transport cross section: 0.6887 nm^2
 hbar Gamma from Im T: 78.088 meV
 hbar x out-rate from phase shifts: 78.091 meV
 Gamma: 118.64 1/ps
 Born hbar x out-rate: 68.600 meV
 mixed scheme, (Born gain-loss)/loss: -0.1215
 mobility, exact T: 153.63 cm^2/Vs
 mobility, Born: 190.30 cm^2/Vs
 mobility, repulsive centre, exact T: 251.98 cm^2/Vs
 shift, half radial step: +5.2e-07 cm^2/Vs
 shift, l up to 12 not 20: +7.4e-06 cm^2/Vs
Sizes of neglected effects
 k_F x mean free path: 8.05
 hbar Gamma/E_F: 0.248
 n_i x (screening length)^3: 0.106
 level shift beyond first order in V: -2.46 meV
 kT/E_F at 300 K: 0.082
 mobility with thermal smearing: 158.52 cm^2/Vs
 Friedel sum, should be 1: 1.0565
 Friedel-corrected length: 0.9924 nm
 mobility with that length: 158.09 cm^2/Vs
 mobility, mass 0.20 / 0.30 m_e: 222.01 / 113.79 cm^2/Vs
 rough lattice-limited mobility (input): 200 cm^2/Vs
 mobility with lattice scattering: 86.9 cm^2/Vs
```
